# Landauer's two resistances answer two different measurements: a numerical check

```python
"""Two-probe and four-probe resistance of a one-channel wire with a scatterer.

Result under test, in units of h/(2 e^2), for transmission T and R = 1 - T:
  between reservoirs:                           1/T
  weak probes, couplings averaged over phase:   (1 - T)/T
  weak coherent probes, readings averaged:      (1 - sqrt(T))/T
  probes absorbing a fraction a of each stream: 1/T - 2(1 - a)/(2 - a)
Independent road: lattice Green function with four terminals (left and right
reservoir, left and right probe), then zero net current into each probe.
Reservoir potentials are scaled to 1 (left) and 0 (right).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded


def transmission_matrix(energy, onsite, hop, probe_rates):
    """Transmissions among four terminals; energy counts from the band bottom.

    probe_rates has shape (2, sites): escape rate (as an energy) into each probe.
    """
    n = len(onsite)
    ka = np.arccos(1 - energy / (2 * hop))
    rates = np.zeros((4, n))
    rates[0, 0] = rates[1, -1] = 2 * hop * np.sin(ka)
    rates[2:] = probe_rates
    bands = np.full((3, n), hop, dtype=complex)
    bands[1] = energy - onsite + 0.5j * np.sum(probe_rates, axis=0)
    bands[1, 0] += hop * np.exp(1j * ka)
    bands[1, -1] += hop * np.exp(1j * ka)
    contacts = np.flatnonzero(rates.sum(axis=0))
    sources = np.zeros((n, len(contacts)), dtype=complex)
    sources[contacts, np.arange(len(contacts))] = 1
    green = solve_banded((1, 1), bands, sources)[contacts]
    w = rates[:, contacts]
    return w @ np.abs(green) ** 2 @ w.T


def measure(matrix):
    """Current and probe potentials when both probes draw no net current."""
    off = matrix - np.diag(np.diag(matrix))
    balance = np.diag(off.sum(axis=1)) - off
    probes = np.linalg.solve(balance[2:, 2:], -balance[2:, 0])
    potentials = np.array([1.0, 0.0, probes[0], probes[1]])
    currents = balance @ potentials
    assert abs(currents[0] + currents[1]) < 1e-8
    return currents[0], probes[0], probes[1]


def point_probes(n, centre, distance, rate):
    rates = np.zeros((2, n))
    rates[0, centre - distance] = rate
    rates[1, centre + distance] = rate
    return rates


# ---------- model lattice: hopping 1, one impurity site ----------
period = 31
ka = 7 * np.pi / period
energy = 2 - 2 * np.cos(ka)
centre, n = 330, 661
impurity = 1.6
clean = np.full(n, 2.0)
onsite = clean.copy()
onsite[centre] += impurity
t_amp = 1 / (1 + 1j * impurity / (2 * np.sin(ka)))
r_amp = t_amp - 1
T = abs(t_amp) ** 2
R = 1 - T
no_probe = transmission_matrix(energy, onsite, 1.0, np.zeros((2, n)))
assert abs(no_probe[0, 1] - T) < 1e-9
print(f"model lattice: transmission T = {T:.4f}")
print(f"model: 1/T = {1/T:.4f}, (1-T)/T = {R/T:.4f} [h/2e^2]")

# Coherent point probes: every position, then the mean of the readings.
readings, predicted = [], []
for d in range(10, 10 + period):
    current, left, right = measure(transmission_matrix(
        energy, onsite, 1.0, point_probes(n, centre, d, 1e-6)))
    readings.append((left - right) / current)
    wave = (r_amp * np.exp(2j * ka * d)).real
    predicted.append(1 / T - 1 / (1 + wave))
readings = np.array(readings)
assert np.max(np.abs(readings - predicted)) < 1e-4
assert abs(readings.mean() - (1 - np.sqrt(T)) / T) < 1e-4
# The sampled phases miss the exact extremes by up to half a phase step.
assert abs(readings.min() + np.sqrt(R) / T) < 0.06
assert abs(readings.max() - np.sqrt(R) / T) < 0.06
assert abs(readings.mean() - R / T) > 0.3
print(f"coherent readings: min {readings.min():.4f}, "
      f"max {readings.max():.4f} [h/2e^2]")
print(f"predicted extremes: -/+ {np.sqrt(R)/T:.4f} [h/2e^2]")
print(f"mean of readings: {readings.mean():.4f}, "
      f"(1-sqrt T)/T = {(1-np.sqrt(T))/T:.4f} [h/2e^2]")

# Extended probes with smooth edges: phase-insensitive and reflectionless.
length = 10 * period
shape = np.sin(np.pi * (np.arange(length) + 0.5) / length) ** 2


def extended_probes(absorbed):
    profile = -np.log(1 - absorbed) * 2 * np.sin(ka) * shape / shape.sum()
    rates = np.zeros((2, n))
    rates[0, centre - 9 - length:centre - 9] = profile
    rates[1, centre + 10:centre + 10 + length] = profile
    return rates


print("extended probes: absorbed a, R34, formula, R12, formula [h/2e^2]")
for a in (1e-4, 0.3, 0.6, 0.9):
    current, left, right = measure(transmission_matrix(
        energy, onsite, 1.0, extended_probes(a)))
    r34, r12 = (left - right) / current, 1 / current
    f34 = 1 / T - 2 * (1 - a) / (2 - a)
    f12 = 1 / T + 2 * a / (2 - a)
    # Residual: lattice corrections of second order in the local escape rate.
    assert abs(r34 - f34) < 3e-3 and abs(r12 - f12) < 3e-3
    print(f"  {a:.4f}  {r34:.4f}  {f34:.4f}  {r12:.4f}  {f12:.4f}")
    if a < 1e-3:
        assert abs(r34 - R / T) < 1e-3
        assert abs((1 - left) / current - 0.5) < 1e-3
        assert abs(right / current - 0.5) < 1e-3
        print(f"  weak: contact drops {(1-left)/current:.4f}, "
              f"{right/current:.4f} [h/2e^2]")
current, left, right = measure(transmission_matrix(
    energy, clean, 1.0, extended_probes(1e-4)))
assert abs(1 / current - 1) < 1e-3 and abs(left - right) < 1e-3
print(f"no scatterer: R12 = {1/current:.4f}, "
      f"R34 = {abs(left-right)/current:.4f} [h/2e^2]")

# ---------- hole channel in a strained germanium quantum well ----------
mass, fermi, width = 0.08, 4.0, 40.0      # m0, meV, nm (rough typical values)
height, thick = 5.0, 20.0                 # barrier: meV, nm
first, mobility = 500, 1.0e6              # nm, cm^2/Vs (rough)
bias = 0.05                               # mV between the reservoirs
unit = const.h / (2 * const.e ** 2) / 1e3            # kOhm
kb = const.k / const.e * 1e3                         # meV/K
h2m0 = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e21   # meV nm^2


def barrier_transmission(e, m=mass):
    kappa = np.sqrt((height - e) * m / h2m0 + 0j)
    factor = height ** 2 / (4 * e * (height - e))
    return 1 / (1 + (factor * np.sinh(kappa * thick) ** 2).real)


hop = h2m0 / mass                          # lattice spacing 1 nm
k_f = np.sqrt(fermi / hop)                 # 1/nm
hbar_v = 2 * hop * k_f                     # meV nm
half = 545
x = np.arange(-half, half + 1)
barrier = np.where(np.abs(x) < thick / 2, height, 0.0)
barrier[np.abs(x) == thick / 2] = height / 2
channel = 2 * hop + barrier
sites = len(x)
T_f = barrier_transmission(fermi)
R_f = 1 - T_f
lattice_T = transmission_matrix(fermi, channel, hop, np.zeros((2, sites)))[0, 1]
assert abs(lattice_T - T_f) < 5e-3         # 1 nm discretization error
u = np.arange(-12, 12.01, 0.5)
weight = 0.5 / (4 * np.cosh(u / 2) ** 2)   # minus the Fermi-function slope


def thermal_measure(kelvin, distance, strength):
    rates = point_probes(sites, half, distance, strength * hbar_v)
    total = sum(w * transmission_matrix(fermi + s * kb * kelvin, channel,
                                        hop, rates)
                for s, w in zip(u, weight))
    return measure(total)


def damping(kelvin, distance):
    z = 2 * np.pi * kb * kelvin * distance / hbar_v
    return z / np.sinh(z)


print(f"Ge holes: mass {mass} m0, E_F {fermi} meV, width {width} nm")
print(f"barrier {height} meV x {thick} nm, probes from {first} nm")
print(f"h/2e^2 = {unit:.4f} kOhm")
print(f"Fermi wavelength {2*np.pi/k_f:.1f} nm, "
      f"velocity {hbar_v*const.e/const.hbar*1e-12:.3e} m/s")
print(f"T(E_F) = {T_f:.4f}; lattice value {lattice_T:.4f}")

count = int(round(np.pi / k_f))            # one standing-wave period in nm
cold, warm = 0.1, 3.0                      # K
scans = {}
for kelvin in (cold, warm):
    values = []
    for d in range(first, first + count):
        current, left, right = thermal_measure(kelvin, d, 1e-4)
        values.append((left - right) / current)
    scans[kelvin] = np.array(values)
    print(f"{kelvin} K: R34 min {values and min(values)*unit:.2f}, "
          f"max {max(values)*unit:.2f}, mean {np.mean(values)*unit:.2f} kOhm")

# Cold: the 1 nm lattice and the 1 nm sampling of the period set tolerances.
D = damping(cold, first + count / 2)
s = D * np.sqrt(R_f)
cold_min, cold_max = 1 / T_f - 1 / (1 - s), 1 / T_f - 1 / (1 + s)
cold_mean = 1 / T_f - 1 / np.sqrt(1 - s ** 2)
assert abs(scans[cold].min() - cold_min) < 0.15
assert abs(scans[cold].max() - cold_max) < 0.04
assert abs(scans[cold].mean() - cold_mean) < 0.08
assert scans[cold].min() < 0
print(f"{cold} K formula: D {D:.4f}; min {cold_min*unit:.2f}, "
      f"max {cold_max*unit:.2f}, mean {cold_mean*unit:.2f} kOhm")

# Warm: the energy dependence of T and of the velocity leaves about one percent.
T_w = np.sum(weight * barrier_transmission(fermi + u * kb * warm))
assert abs(scans[warm].mean() - (1 - T_w) / T_w) < 0.03
assert np.ptp(scans[warm]) < 0.02
current, left, right = thermal_measure(warm, first, 1e-4)
assert abs(1 / current - 1 / T_w) < 0.03
assert abs((1 - left) / current - 0.5) < 0.015
print(f"{warm} K: D {damping(warm, first):.5f}, thermal mean T {T_w:.4f}")
print(f"{warm} K: (1-T)/T = {(1-T_w)/T_w*unit:.2f} kOhm, "
      f"1/T = {unit/T_w:.2f} kOhm")
print(f"{warm} K at {first} nm: R34 {(left-right)/current*unit:.2f}, "
      f"R12 {unit/current:.2f} kOhm")
print(f"bias {bias*1e3:.0f} uV: current {bias*current/unit*1e3:.3f} nA")
print(f"drops: contact {(1-left)*bias*1e3:.2f}, barrier "
      f"{(left-right)*bias*1e3:.2f}, contact {right*bias*1e3:.2f} uV")

# ---------- size of what the example neglects ----------
free_path = const.hbar * k_f * 1e9 * mobility * 1e-4 / const.e * 1e9
extra = 2 * first / free_path
spacing = 3 * np.pi ** 2 * h2m0 / (mass * width ** 2)
occupied = 1 / (np.exp((spacing - fermi) / (kb * warm)) + 1)
T_heavy = barrier_transmission(fermi, 1.25 * mass)
grid = np.arange(0.005, 12, 0.01)


def bias_average(ev):
    def filling(mu):
        return 1 / (np.exp((grid - mu) / (kb * warm)) + 1)
    window = filling(fermi + ev / 2) - filling(fermi - ev / 2)
    return np.sum(barrier_transmission(grid) * window) * 0.01 / ev


nonlinear = bias_average(bias) / bias_average(1e-3) - 1
strong_i, strong_l, strong_r = thermal_measure(warm, first, 0.1)
print(f"neglected: mobility {mobility:.0e} cm2/Vs, "
      f"mean free path {free_path:.0f} nm")
print(f"neglected: disorder between probes; series estimate without interference {extra*unit:.1f} kOhm")
print(f"neglected: mass +25% gives T {T_heavy:.4f}, "
      f"(1-T)/T {(1-T_heavy)/T_heavy*unit:.1f} kOhm")
print(f"neglected: next subband (hard walls) {spacing:.2f} meV up, filling {occupied:.1e}")
print(f"neglected: finite-bias change of conductance, bias symmetric about E_F: {nonlinear:.1e}")
print(f"point probes of strength 0.1: R34 "
      f"{(strong_l-strong_r)/strong_i*unit:.2f}, R12 {unit/strong_i:.2f} kOhm")
print("done: every assertion held")
```

Running it gives:

```
model lattice: transmission T = 0.3987
model: 1/T = 2.5084, (1-T)/T = 1.5084 [h/2e^2]
coherent readings: min -1.9020, max 1.9451 [h/2e^2]
predicted extremes: -/+ 1.9452 [h/2e^2]
mean of readings: 0.9246, (1-sqrt T)/T = 0.9246 [h/2e^2]
extended probes: absorbed a, R34, formula, R12, formula [h/2e^2]
  0.0001  1.5085  1.5085  2.5085  2.5085
  weak: contact drops 0.5000, 0.5000 [h/2e^2]
  0.3000  1.6849  1.6849  2.8614  2.8614
  0.6000  1.9370  1.9370  3.3656  3.3656
  0.9000  2.3266  2.3266  4.1448  4.1448
no scatterer: R12 = 1.0001, R34 = 0.0001 [h/2e^2]
Ge holes: mass 0.08 m0, E_F 4.0 meV, width 40.0 nm
barrier 5.0 meV x 20.0 nm, probes from 500 nm
h/2e^2 = 12.9064 kOhm
Fermi wavelength 68.6 nm, velocity 1.326e+05 m/s
T(E_F) = 0.3672; lattice value 0.3676
0.1 K: R34 min -23.79, max 27.87, mean 14.31 kOhm
3.0 K: R34 min 22.26, max 22.28, mean 22.27 kOhm
0.1 K formula: D 0.9831; min -24.06, max 27.91, mean 14.44 kOhm
3.0 K: D 0.00169, thermal mean T 0.3677
3.0 K: (1-T)/T = 22.19 kOhm, 1/T = 35.10 kOhm
3.0 K at 500 nm: R34 22.28, R12 35.06 kOhm
bias 50 uV: current 1.426 nA
drops: contact 9.11, barrier 31.77, contact 9.11 uV
neglected: mobility 1e+06 cm2/Vs, mean free path 6032 nm
neglected: disorder between probes; series estimate without interference 2.1 kOhm
neglected: mass +25% gives T 0.3029, (1-T)/T 29.7 kOhm
neglected: next subband (hard walls) 8.81 meV up, filling 8.2e-09
neglected: finite-bias change of conductance, bias symmetric about E_F: 1.4e-06
point probes of strength 0.1: R34 22.80, R12 36.24 kOhm
done: every assertion held
```
